# Carbon traps between end-of-range defects and the surface: flux reduction: test program

```python
"""Surface flux of interstitials through a layer of unsaturated carbon traps.

Result under test: flux with traps / flux without traps = u/sinh(u), u = w/L,
L = 1/sqrt(4 pi a N).
w: distance from defect band to surface; a: capture radius; N: trap density;
D: interstitial diffusivity; C0: fixed free concentration at the band.
The surface absorbs, capture is permanent and trap filling is negligible,
also beside the band.
Internal units are nm and s; concentrations are in nm^-3.
Example parameters are rough, round choices for carbon-doped silicon.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge, zero_Celsius
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

PER_CM3 = 1e-21       # cm^-3 to nm^-3
PER_NM2 = 1e14        # nm^-2 to cm^-2
width = 60.0
radius = 0.3
trap_cm3 = 1e18
traps = trap_cm3 * PER_CM3
diff_cm2 = 1e-7
diffusivity = diff_cm2 * 1e14
equilibrium_cm3 = 6e8
supersaturation = 1000.0
band_cm3 = equilibrium_cm3 * supersaturation
band_conc = band_cm3 * PER_CM3
temperature = 750.0 + zero_Celsius
anneal = 5.0
recomb_length = 5.0
band_content_cm2 = 1e14


def trapping_length(density):
    return 1 / np.sqrt(4 * np.pi * radius * density)


def reduction(u):
    return u / np.sinh(u)


def slab(sink, band=1.0, surface=0.0, recomb=None, source=None, n=4000):
    """Solve -c'' + sink*c = source; return profile and fluxes divided by D.

    band=None means a reflecting band; recomb sets -c' = c/recomb at surface.
    """
    h = width / n
    src = np.zeros(n + 1) if source is None else source
    ab = np.zeros((3, n + 1))
    ab[0, 1:] = -1 / h**2
    ab[1] = 2 / h**2 + sink
    ab[2, :-1] = -1 / h**2
    rhs = src.copy()
    if band is None:
        ab[0, 1] = -2 / h**2
    else:
        ab[1, 0], ab[0, 1], rhs[0] = 1, 0, band
    if recomb is None:
        ab[1, -1], ab[2, -2], rhs[-1] = 1, 0, surface
    else:
        ab[1, -1] += 2 / (h * recomb)
        ab[2, -2] = -2 / h**2
    c = solve_banded((1, 1), ab, rhs)
    out_surface = (c[-2] - c[-1]) / h - h / 2 * (sink * c[-1] - src[-1])
    out_band = (c[0] - c[1]) / h + h / 2 * (sink * c[0] - src[0])
    return c, out_surface, out_band


def capture_ratio(density, n=2000):
    """Capture rate in a spherical cell around one trap, over 4 pi a D N."""
    outer = (3 / (4 * np.pi * density)) ** (1 / 3)
    edges = np.geomspace(radius, outer, n + 1)
    mid = np.sqrt(edges[1:] * edges[:-1])
    volume = 4 * np.pi / 3 * np.diff(edges**3)
    link = np.zeros(n + 1)
    link[0] = 4 * np.pi * radius**2 / (mid[0] - radius)
    link[1:-1] = 4 * np.pi * edges[1:-1]**2 / np.diff(mid)
    ab = np.zeros((3, n))
    ab[0, 1:] = -link[1:-1]
    ab[1] = link[:-1] + link[1:]
    ab[2, :-1] = -link[1:-1]
    lifetime = solve_banded((1, 1), ab, volume)
    rate = volume.sum() / (volume * lifetime).sum()
    return rate / (4 * np.pi * radius * density)


def flux_history(times, release=0.0, n=120):
    """Surface flux over trap-free steady flux, with trap filling and release."""
    h = 1 / n
    m = n - 1
    fill_rate = 4 * np.pi * radius * diffusivity * band_conc

    def rates(t, y):
        c, filled = y[:m], y[m:]
        padded = np.concatenate(([1.0], c, [0.0]))
        curvature = (padded[:-2] - 2 * c + padded[2:]) / h**2
        net = fill_rate * (1 - filled) * c - release * filled
        dc = diffusivity / width**2 * curvature - traps / band_conc * net
        return np.concatenate((dc, net))

    sol = solve_ivp(rates, (0, times[-1]), np.zeros(2 * m), method="BDF",
                    t_eval=times, rtol=1e-6, atol=1e-9)
    assert sol.success
    return sol.y[m - 1] / h


def filling_theory(tau, u):
    """Flux factor at tau filling times from the time-integrated balance.

    The exposure phi obeys phi'' = u^2 (1 - exp(-phi)), zero at the surface
    and tau at the band; the factor is d(surface slope)/d(tau).
    """
    def shoot(slope):
        def rates(y, v):
            empty = np.exp(-v[0])
            return [v[1], u**2 * (1 - empty), v[3], u**2 * empty * v[2]]
        sol = solve_ivp(rates, (0, 1), [0, slope, 0, 1], method="DOP853",
                        rtol=1e-9, atol=1e-11, max_step=0.005)
        return sol.y[0, -1], sol.y[2, -1]

    slope = brentq(lambda g: shoot(g)[0] - tau,
                   0.9 * tau * reduction(u), 1.01 * tau, rtol=1e-7)
    return 1 / shoot(slope)[1]


L = trapping_length(traps)
u = width / L
F = reduction(u)
sink = 1 / L**2

# Capture law: the cell result must approach the isolated-sphere law.
cell = capture_ratio(traps)
cell_dilute = capture_ratio(traps / 1000)
assert abs(cell_dilute - 1) < 0.012
assert 8 < (cell - 1) / (cell_dilute - 1) < 13

# Slab profile, fluxes and balance.
profile, js, jb = slab(sink)
_, j0, _ = slab(0.0)
x = np.linspace(0, width, len(profile))
assert np.max(abs(profile - np.sinh((width - x) / L) / np.sinh(u))) < 1e-5
assert abs(js / j0 / F - 1) < 1e-4
assert abs(jb / j0 / (u / np.tanh(u)) - 1) < 1e-4
assert abs(js / jb * np.cosh(u) - 1) < 1e-4
captured = np.trapezoid(profile, x) if hasattr(np, "trapezoid") else np.trapz(profile, x)
assert abs((jb - js) / (captured * sink) - 1) < 1e-4

# Weak and strong trapping limits, and the density table.
weak = trapping_length(1e16 * PER_CM3)
weak_loss = 1 - slab(1 / weak**2)[1] / j0
assert abs(weak_loss / ((width / weak)**2 / 6) - 1) < 0.03
strong = trapping_length(1e19 * PER_CM3)
us = width / strong
assert abs(slab(1 / strong**2)[1] / j0 / (2 * us * np.exp(-us)) - 1) < 1e-3
table = []
for density in (1e17, 1e18, 1e19):
    length = trapping_length(density * PER_CM3)
    value = slab(1 / length**2)[1] / j0
    assert abs(value / reduction(width / length) - 1) < 1e-3
    table.append((density, length, value))

# Slowest transient, from the eigenvalue of the diffusion-capture matrix.
n_eig = 400
h_eig = width / n_eig
slowest = eigh_tridiagonal(np.full(n_eig - 1, 2 / h_eig**2 + sink),
                           np.full(n_eig - 2, -1 / h_eig**2),
                           eigvals_only=True, select="i",
                           select_range=(0, 0))[0] * diffusivity
settling_rate = diffusivity * ((np.pi / width)**2 + sink)
assert abs(slowest / settling_rate - 1) < 1e-3
fill_time = 1 / (4 * np.pi * radius * diffusivity * band_conc)
assert 1 / settling_rate < 1e-3 * anneal and anneal < fill_time

# Full time dependence: plateau, then filling as the integrated balance says.
history = flux_history([1e-3, anneal, fill_time, 30 * fill_time])
assert abs(history[0] / F - 1) < 3e-3
assert history[0] < history[1] < history[2] < history[3]
assert abs(history[1] / F - 1) < 0.1
predicted = [filling_theory(tau, u) for tau in (anneal / fill_time, 1.0, 30.0)]
for full_model, theory in zip(history[1:], predicted):
    assert abs(full_model / theory - 1) < 3e-3
# The missing flux falls as (u/tau)^2; the relative correction is of order u^2/tau.
late_tau = 200.0
late_deficit = 1 - filling_theory(late_tau, u)
assert abs(late_deficit * (late_tau / u)**2 - 1) < 0.1
release_rate = 10.0
released = flux_history([1e-3, anneal], release=release_rate)[-1]
assert abs(released - 1) < 0.01

# Finite surface recombination.
robin = slab(sink, recomb=recomb_length)[1] / slab(0.0, recomb=recomb_length)[1]
robin_formula = (width + recomb_length) / (L * np.sinh(u) + recomb_length * np.cosh(u))
assert abs(robin / robin_formula - 1) < 1e-4

# Equilibrium concentration at the surface, without and with balanced release.
q = 1 / supersaturation
j0_eq = slab(0.0, surface=q)[1]
permanent = slab(sink, surface=q)[1] / j0_eq
assert abs(permanent / ((F - q * u / np.tanh(u)) / (1 - q)) - 1) < 1e-4
balanced = slab(sink, surface=q, source=np.full(len(x), q * sink))[1] / j0_eq
assert abs(balanced / F - 1) < 1e-4

# Mobile interstitial carbon, stopped only by a second carbon atom.
carbon_absorbed = slab(sink, band=0.0, source=sink * profile)[1] / js
carbon_reflected = slab(sink, band=None, source=sink * profile)[1] / js
assert abs(carbon_absorbed / ((u / np.tanh(u) - 1) / 2) - 1) < 1e-3
assert abs(carbon_reflected / (u * np.tanh(u) / 2) - 1) < 1e-3

flux_free = diffusivity * band_conc / width * PER_NM2
flux_surface = flux_free * F
flux_band = flux_free * u / np.tanh(u)
thermal = boltzmann * temperature / charge
binding = thermal * np.log(diffusivity / radius**2 * anneal)

print("INPUTS (rough, round values)")
print(f"band-to-surface distance w = {width:.0f} nm")
print(f"carbon trap density N = {trap_cm3:.1e} cm^-3")
print(f"capture radius a = {radius:.1f} nm")
print(f"interstitial diffusivity D = {diff_cm2:.1e} cm^2/s")
print(f"equilibrium concentration C* = {equilibrium_cm3:.1e} cm^-3")
print(f"band supersaturation C0/C* = {supersaturation:.0f}")
print(f"band concentration C0 = {band_cm3:.1e} cm^-3")
print(f"temperature = {temperature:.2f} K; kT = {thermal:.4f} eV")
print(f"anneal time = {anneal:.1f} s")
print("MAIN RESULT")
print(f"trapping length L = {L:.2f} nm")
print(f"u = w/L = {u:.3f}; sinh u = {np.sinh(u):.3f}; cosh u = {np.cosh(u):.3f}")
print(f"reduction factor, formula = {F:.5f}")
print(f"reduction factor, slab solver = {js / j0:.5f}")
print(f"surface flux without traps = {flux_free:.3e} cm^-2 s^-1")
print(f"surface flux with traps = {flux_surface:.3e} cm^-2 s^-1")
print(f"band flux with traps = {flux_band:.3e} cm^-2 s^-1")
print(f"band flux / trap-free flux = {jb / j0:.3f}")
print(f"fraction of emitted interstitials reaching surface = {js / jb:.4f}")
for density, length, value in table:
    print(f"N = {density:.0e} cm^-3: L = {length:.2f} nm, factor = {value:.3e}")
print("TIME WINDOW")
print(f"slowest settling time = {1 / settling_rate * 1e6:.2f} us")
print(f"trap filling time at band = {fill_time:.1f} s")
print(f"C0/N = {band_conc / traps:.1e}")
print(f"time-dependent factor at 1 ms = {history[0]:.4f}")
names = (f"{anneal:.0f} s", "one filling time", "30 filling times")
for name, full_model, theory in zip(names, history[1:], predicted):
    print(f"factor at {name}: full model {full_model:.4f}, filling equation {theory:.4f}")
print(f"missing flux fraction at {late_tau:.0f} filling times = {late_deficit:.2e}")
print(f"late-time law (u/tau)^2 there = {(u / late_tau)**2:.2e}")
print(f"factor at {anneal:.0f} s with release rate {release_rate:.0f} s^-1 = {released:.4f}")
print("NEGLECTED EFFECTS")
print(f"capture rate in finite cell / isolated-trap rate = {cell:.4f}")
print(f"same ratio at 1000 times lower trap density = {cell_dilute:.4f}")
print(f"factor with finite-cell capture rate (evenly spaced traps) = {reduction(u * np.sqrt(cell)):.4f}")
print(f"factor with surface recombination length {recomb_length:.0f} nm = {robin:.4f}")
print(f"factor with surface at C*, permanent capture = {permanent:.4f}")
print(f"factor with surface at C*, balanced release = {balanced:.4f}")
print(f"mobile-carbon flux / free flux, absorbing band = {carbon_absorbed:.3f}")
print(f"mobile-carbon flux / free flux, reflecting band = {carbon_reflected:.3f}")
print(f"assumed band content = {band_content_cm2:.1e} cm^-2")
print(f"band content lost toward surface in anneal = {flux_band * anneal / band_content_cm2:.2e}")
print(f"binding energy to hold for anneal, attempt rate D/a^2 = {binding:.2f} eV")
print("tests ok")
```

It prints:

```
INPUTS (rough, round values)
band-to-surface distance w = 60 nm
carbon trap density N = 1.0e+18 cm^-3
capture radius a = 0.3 nm
interstitial diffusivity D = 1.0e-07 cm^2/s
equilibrium concentration C* = 6.0e+08 cm^-3
band supersaturation C0/C* = 1000
band concentration C0 = 6.0e+11 cm^-3
temperature = 1023.15 K; kT = 0.0882 eV
anneal time = 5.0 s
MAIN RESULT
trapping length L = 16.29 nm
u = w/L = 3.684; sinh u = 19.890; cosh u = 19.915
reduction factor, formula = 0.18522
reduction factor, slab solver = 0.18522
surface flux without traps = 1.000e+10 cm^-2 s^-1
surface flux with traps = 1.852e+09 cm^-2 s^-1
band flux with traps = 3.689e+10 cm^-2 s^-1
band flux / trap-free flux = 3.689
fraction of emitted interstitials reaching surface = 0.0502
N = 1e+17 cm^-3: L = 51.50 nm, factor = 8.051e-01
N = 1e+18 cm^-3: L = 16.29 nm, factor = 1.852e-01
N = 1e+19 cm^-3: L = 5.15 nm, factor = 2.032e-04
TIME WINDOW
slowest settling time = 15.36 us
trap filling time at band = 44.2 s
C0/N = 6.0e-07
time-dependent factor at 1 ms = 0.1853
factor at 5 s: full model 0.1916, filling equation 0.1916
factor at one filling time: full model 0.2457, filling equation 0.2457
factor at 30 filling times: full model 0.9791, filling equation 0.9791
missing flux fraction at 200 filling times = 3.59e-04
late-time law (u/tau)^2 there = 3.39e-04
factor at 5 s with release rate 10 s^-1 = 1.0000
NEGLECTED EFFECTS
capture rate in finite cell / isolated-trap rate = 1.0951
same ratio at 1000 times lower trap density = 1.0088
factor with finite-cell capture rate (evenly spaced traps) = 0.1633
factor with surface recombination length 5 nm = 0.1535
factor with surface at C*, permanent capture = 0.1817
factor with surface at C*, balanced release = 0.1852
mobile-carbon flux / free flux, absorbing band = 1.344
mobile-carbon flux / free flux, reflecting band = 1.840
assumed band content = 1.0e+14 cm^-2
band content lost toward surface in anneal = 1.84e-03
binding energy to hold for anneal, attempt rate D/a^2 = 1.78 eV
tests ok
```
